Dear colleague,

In an electron-only film the injected electrons are themselves the space charge that shapes the field. Under the five premises listed below, this feedback fixes the current density through the Mott-Gurney law,

$$J=\frac{9}{8}\,\varepsilon\mu\,\frac{V^2}{L^3}.$$

I derive it from these premises, together with the field, the stored charge and the transit time, and then evaluate it for a model of your C$_{60}$ device.

## Geometry and signs

The film fills $0\le x\le L$. The cathode, which injects electrons, is at $x=0$, and the anode, which collects them, is at $x=L$. All quantities depend on $x$ alone.

The elementary charge is $q>0$, so an electron carries $-q$. The electron density is $n(x)$, the mobility is $\mu>0$, and the permittivity is $\varepsilon=\varepsilon_r\varepsilon_0$.

Electrons drift towards the anode, in the $+x$ direction, so the electric field points in the $-x$ direction. I write its $x$ component as

$$F(x)=-E(x),\qquad E(x)\ge 0,$$

so that $E$ is the magnitude of the field. With $\phi$ the electrostatic potential, $F=-d\phi/dx$ gives $d\phi/dx=E$. The voltage in every formula below is the potential difference across the film itself:

$$V=\phi(L)-\phi(0)=\int_0^L E(x)\,dx>0.$$

The conventional current runs from anode to cathode, in the $-x$ direction. I use $J>0$ for the magnitude of its density.

## Premises

1. The device is planar and in a steady state, and $\varepsilon$ is uniform.
2. The mobile electrons are the whole charge in the film: there are no holes, ionised dopants or trapped carriers.
3. Electrons move by drift alone, and diffusion is left out.
4. The mobility is constant, independent of field, density and position.
5. The field is continuous up to the cathode and vanishes there: $E(0)=0$.

## Two equations for two unknowns

**Gauss's law.** For a thin slab between $x$ and $x+dx$, the change of $\varepsilon F$ across the slab equals the charge per area inside it. By premise 2 the charge density is $-qn$, hence

$$\varepsilon\frac{dF}{dx}=-qn.$$

Inserting $F=-E$ removes both minus signs:

$$\varepsilon\frac{dE}{dx}=qn. \tag{1}$$

The field magnitude therefore grows from cathode to anode wherever electrons are present.

**Drift.** The electron drift velocity is $-\mu F=\mu E$, directed along $+x$. The charge $-q$ then gives a conventional current density $-qn\mu E$ along $x$, whose magnitude is

$$J=qn\mu E. \tag{2}$$

**Continuity.** In a steady state the charge density does not change with time. Charge conservation then makes the divergence of the current density zero, and in one dimension this means that $J$ has the same value at every $x$.

For $J>0$ and finite $n$, equation (2) requires $E>0$ at every $x>0$. The density can therefore be eliminated there.

## Integrating for the field

Equation (1) gives $qn=\varepsilon\,dE/dx$. Substituting this in (2),

$$J=\varepsilon\mu E\frac{dE}{dx}=\frac{\varepsilon\mu}{2}\frac{d(E^2)}{dx}. \tag{3}$$

The second equality is the chain rule. Since $J$, $\varepsilon$ and $\mu$ are constants, $E^2$ has a constant slope. I integrate from a small $\delta>0$ to $x$:

$$E(x)^2-E(\delta)^2=\frac{2J}{\varepsilon\mu}(x-\delta).$$

Now let $\delta\to0$. Premise 5 makes $E(\delta)\to0$, and the positive root is the one consistent with $E\ge0$:

$$E(x)=\sqrt{\frac{2Jx}{\varepsilon\mu}}. \tag{4}$$

Starting at $\delta$ is the careful way to do this, because (2) with (4) makes $n$ proportional to $x^{-1/2}$. The density diverges at the cathode, but its integral from the cathode to any point in the film is finite.

## The voltage fixes the current

The constant $J$ is still unknown. The voltage condition supplies it:

$$V=\int_0^L\sqrt{\frac{2Jx}{\varepsilon\mu}}\,dx
=\sqrt{\frac{2J}{\varepsilon\mu}}\;\frac{2}{3}L^{3/2}. \tag{5}$$

Both sides are positive, so squaring loses no information:

$$V^2=\frac{4}{9}\cdot\frac{2J}{\varepsilon\mu}L^3=\frac{8}{9}\,\frac{JL^3}{\varepsilon\mu}.$$

Solving for $J$,

$$\boxed{J=\frac{9}{8}\,\varepsilon\mu\,\frac{V^2}{L^3}} \tag{6}$$

At fixed $L$, doubling the voltage multiplies the current density by 4. At fixed $V$, doubling the thickness divides it by 8.

## Field, potential and density

Putting (6) into (4) gives

$$E(x)^2=\frac{2x}{\varepsilon\mu}\cdot\frac{9}{8}\,\varepsilon\mu\frac{V^2}{L^3}
=\frac{9V^2}{4L^2}\,\frac{x}{L},$$

and therefore

$$E(x)=\frac{3V}{2L}\left(\frac{x}{L}\right)^{1/2}. \tag{7}$$

The field at the anode is $3/2$ times the mean field $V/L$. Integrating (7) from the cathode gives the potential,

$$\phi(x)-\phi(0)=V\left(\frac{x}{L}\right)^{3/2}. \tag{8}$$

At the middle of the film the potential has risen by a fraction 0.354 of $V$, so the larger part of the voltage drops in the anode half.

Differentiating (7) and using (1) gives the density for $x>0$:

$$n(x)=\frac{\varepsilon}{q}\frac{dE}{dx}=\frac{3\,\varepsilon V}{4qL^2}\left(\frac{L}{x}\right)^{1/2}. \tag{9}$$

As $x$ increases, the density falls as $x^{-1/2}$ while the velocity $\mu E$ rises as $x^{1/2}$. Their product is constant, as continuity demands.

## Stored charge

Let $Q$ be the magnitude of the electron charge in the film per unit area. Integrating (1) across the film gives

$$Q=\int_0^L qn\,dx=\varepsilon\,[E(L)-E(0)]=\frac{3}{2}\,\frac{\varepsilon V}{L}. \tag{10}$$

The factor $3/2$ can be checked through the position of the charge. Integrate the voltage by parts, with $x-L$ as the antiderivative of 1:

$$V=\Big[(x-L)E\Big]_0^L+\int_0^L(L-x)\frac{dE}{dx}\,dx.$$

The boundary term vanishes at $L$ because of the factor $x-L$, and at 0 because $E(0)=0$. With (1),

$$V=\frac{1}{\varepsilon}\int_0^L(L-x)\,qn\,dx=\frac{Q}{\varepsilon}(L-\bar x),
\qquad \bar x=\frac{1}{Q}\int_0^L x\,qn\,dx. \tag{11}$$

Here $\bar x$ is the mean distance of the stored charge from the cathode. From (9) and (10),

$$\bar x=\frac{2L}{3\varepsilon V}\cdot\frac{3\varepsilon V}{4L^{3/2}}\int_0^L x^{1/2}\,dx
=\frac{1}{2L^{1/2}}\cdot\frac{2}{3}L^{3/2}=\frac{L}{3}.$$

Equation (11) then reads $V=2QL/(3\varepsilon)$, which is (10) again. The stored charge exceeds $\varepsilon V/L$ because its centre lies inside the film, a distance $2L/3$ from the anode, and not at the cathode plane.

## Transit time

An electron at position $x$ moves with velocity $dx/d\tau=\mu E(x)$, where $\tau$ is time. This velocity tends to zero at the cathode, so I define the transit time $t$ as the limit of the travel time from $\delta$ to $L$ when $\delta\to0$:

$$t=\lim_{\delta\to0}\int_\delta^L\frac{dx}{\mu E(x)}
=\lim_{\delta\to0}\frac{2L^{3/2}}{3\mu V}\int_\delta^L x^{-1/2}\,dx.$$

The remaining integral is $2(L^{1/2}-\delta^{1/2})$. The limit exists and equals

$$t=\frac{4L^2}{3\mu V}. \tag{12}$$

In a uniform field $V/L$ the same passage would take $L^2/(\mu V)$. The slow start near the cathode thus lengthens the transit by a factor $4/3$.

The charge and the time together must return the current. Dividing (10) by (12),

$$\frac{Q}{t}=\frac{3\varepsilon V}{2L}\cdot\frac{3\mu V}{4L^2}=\frac{9}{8}\,\varepsilon\mu\frac{V^2}{L^3}=J.$$

This agrees with a direct argument: $J\,dx/(\mu E)$ is the charge per area $qn\,dx$ in a slab, and summing over all slabs gives $Jt=Q$.

## The same law, followed in time

There is a second route to (6) that avoids the square-root profile. Travel with an electron and let $\tau=0$ be its departure from the cathode, in the limiting sense just defined. The field it meets changes at the rate

$$\frac{dE}{d\tau}=\frac{dx}{d\tau}\frac{dE}{dx}=\mu E\frac{dE}{dx}=\frac{J}{\varepsilon},$$

where the last step is (3). Because $E=0$ at departure, $E=J\tau/\varepsilon$. The velocity is then $\mu J\tau/\varepsilon$, and integrating it gives

$$x=\frac{\mu J\tau^2}{2\varepsilon}.$$

Arrival at $x=L$ when $\tau=t$ means

$$J=\frac{2\varepsilon L}{\mu t^2}. \tag{13}$$

The voltage is the integral of the field along the path:

$$V=\int_0^t E\,\frac{dx}{d\tau}\,d\tau=\int_0^t\frac{\mu J^2\tau^2}{\varepsilon^2}\,d\tau=\frac{\mu J^2t^3}{3\varepsilon^2}.$$

Replacing $J$ by (13) gives $V=4L^2/(3\mu t)$, which is the transit time (12). Putting that time back into (13) gives

$$J=\frac{2\varepsilon L}{\mu}\cdot\frac{9\mu^2V^2}{16L^4}=\frac{9}{8}\,\varepsilon\mu\frac{V^2}{L^3}.$$

## What the cathode condition does

Premise 5 selects the largest current among the drift solutions with a given voltage. To see this, keep premises 1 to 4 and let the cathode field have a value $E_0\ge0$. With the abbreviation $g=2J/(\varepsilon\mu)$, integration of (3) now gives $E^2=E_0^2+gx$, and the voltage becomes

$$V=\int_0^L\sqrt{E_0^2+gx}\;dx=\frac{2}{3g}\left[(E_0^2+gL)^{3/2}-E_0^3\right]. \tag{14}$$

The integrand increases with $E_0$ and with $g$ at every $x>0$, so $V$ increases strictly with each of them. Compare a solution having $E_0>0$ with the solution having $E_0=0$ at the same $V$. If the first had an equal or larger $J$, its voltage would be larger, which contradicts the equal voltages. Its current density is therefore smaller.

For example, a cathode field equal to half the mean field, $E_0=V/(2L)$, turns the factor $9/8$ in (6) into 0.808. Equation (6) is thus the upper limit that the space charge sets on the drift current under premises 1 to 4.

## Diffusion, tested on the drift solution

The profile (9) is steep near the cathode, so it is worth asking where premise 3 agrees with its own solution. For this test I use the Einstein relation $D=\mu k_BT/q$, which holds for nondegenerate electrons near thermal equilibrium at temperature $T$. Here $D$ is the diffusion coefficient and $k_B$ the Boltzmann constant.

The diffusion flux along $+x$ is $-D\,dn/dx$. Equation (9) gives $dn/dx=-n/(2x)$, so this flux is $Dn/(2x)$ and points the same way as the drift flux $n\mu E$. Their ratio is

$$r(x)=\frac{D}{2x\mu E(x)}=\frac{k_BT}{3qV}\left(\frac{L}{x}\right)^{3/2}. \tag{15}$$

It equals 1 at

$$x_1=L\left(\frac{k_BT}{3qV}\right)^{2/3}. \tag{16}$$

Between the cathode and $x_1$ the drift solution implies more diffusion than drift, which contradicts premise 3. Beyond $x_1$ drift is the larger flux. Since $x_1/L$ falls as $V^{-2/3}$, a higher voltage confines the contradiction to a thinner layer.

## Reading a mobility from your data

Taking the square root of (6) gives a straight line through the origin,

$$\sqrt J=bV,\qquad b=\sqrt{\frac{9\varepsilon\mu}{8L^3}}.$$

The slope $b$ of $\sqrt J$ against $V$ then yields the mobility:

$$\mu=\frac{8L^3b^2}{9\varepsilon}. \tag{17}$$

The thickness enters as a cube. If you insert $L(1+\eta)$ in place of the true $L$, the deduced mobility is multiplied by $(1+\eta)^3$, so a small relative error $\eta$ in thickness becomes $3\eta$ in mobility to first order.

## Illustration: a model C$_{60}$ electron-only device

Take a C$_{60}$ film of thickness $L=$ 200 nm with a voltage $V=$ 2 V across it, at $T=$ 300 K. For the film I use a model with an assumed relative permittivity $\varepsilon_r=$ 4 and an assumed constant electron mobility $\mu=$ 0.01 cm²/(V s). The results below belong to this model and to the five premises.

The permittivity is $\varepsilon=\varepsilon_r\varepsilon_0=$ 3.54 × 10⁻¹¹ F/m. Equation (6) then gives the current density

$$J=\frac{9}{8}\,\varepsilon\mu\frac{V^2}{L^3},$$

which is 1.99 A/cm². The other quantities follow from the equations named in the table.

| Quantity | Equation | Value |
|---|---|---|
| Mean field $V/L$ | definition | 1.00 × 10⁵ V/cm |
| Anode field $E(L)$ | (7) | 1.50 × 10⁵ V/cm |
| Electron density at the anode $n(L)$ | (9) | 8.29 × 10¹⁵ cm⁻³ |
| Stored charge $Q$ | (10) | 5.31 × 10⁻⁸ C/cm² |
| Stored electrons $Q/q$ | (10) | 3.32 × 10¹¹ cm⁻² |
| Transit time $t$ | (12) | 26.7 ns |
| Flux ratio at the anode $r(L)$ | (15) | 0.00431 |
| Position of equal fluxes $x_1$ | (16) | 5.30 nm |

Dividing the tabulated charge by the transit time gives 1.99 A/cm², the current density found from (6).